# Why gap-filling electron density is linear in magnetic field: verification in Python

```python
# RESULT UNDER TEST (two-dimensional electrons of charge -e, field B along +z):
# with the chemical potential mu in a spectral gap,
#   sigma_xy = -e (dn/dB)_mu = -e (dm/dmu)_B = -C e^2/h,
#   n = s/A_c + C e B/h,   C and s integers.
# n: electrons per area, m: magnetization per area, A_c: cell area,
# phi = e B A_c/h: flux per cell in units of h/e.
# Lattice part: square lattice, hopping -1 (energy unit), hbar = 1, spacing 1,
# one spin species. Gauge A = (-B y, 0), so kx enters as kx - 2 pi phi y.
import numpy as np
from scipy import constants as const
from scipy.special import expit, ndtr

TWO_PI = 2 * np.pi


def bulk_hamiltonian(p, q, kx, ky):
    """Magnetic Bloch matrix at flux p/q and its kx and ky derivatives."""
    rows = np.arange(q)
    angle = kx - TWO_PI * p * rows / q
    ham = np.diag(-2 * np.cos(angle)).astype(complex)
    vel_x = np.diag(2 * np.sin(angle)).astype(complex)
    vel_y = np.zeros((q, q), complex)
    for j in rows:
        up = (j + 1) % q
        hop = -np.exp(1j * ky)
        ham[j, up] += hop
        ham[up, j] += np.conj(hop)
        vel_y[j, up] += 1j * hop
        vel_y[up, j] += np.conj(1j * hop)
    return ham, vel_x, vel_y


def bulk_bands_and_kubo(p, q, points):
    """Band energies on a k grid and Kubo Hall integer for each filling."""
    grid = np.arange(points) * TWO_PI / (q * points)
    energies = []
    hall = np.zeros(q - 1)
    for kx in grid:
        for ky in grid:
            ham, vel_x, vel_y = bulk_hamiltonian(p, q, kx, ky)
            levels, states = np.linalg.eigh(ham)
            vx = states.conj().T @ vel_x @ states
            vy = states.conj().T @ vel_y @ states
            energies.append(levels)
            for filled in range(1, q):
                gaps = levels[None, filled:] - levels[:filled, None]
                product = vx[:filled, filled:] * vy[filled:, :filled].T
                hall[filled - 1] -= 2 * np.sum(product.imag / gaps**2)
    return np.array(energies), hall * TWO_PI / (q * points**2)


def count_filled(p, q, mu):
    """Number of magnetic bands below mu, required equal at all sampled k."""
    counts = set()
    for kx in np.linspace(0, TWO_PI / q, 5):
        for ky in np.linspace(0, TWO_PI / q, 5):
            levels = np.linalg.eigvalsh(bulk_hamiltonian(p, q, kx, ky)[0])
            counts.add(int(np.sum(levels < mu)))
    assert len(counts) == 1
    return counts.pop()


ROWS, K_POINTS = 70, 500
row_y = np.arange(ROWS) - (ROWS - 1) / 2
middle = slice(ROWS // 2 - 8, ROWS // 2 + 8)


def solve_strip(phi, tilt=0.0):
    """Strip open in y, periodic in x; tilt = e E_y times the spacing."""
    k = np.arange(K_POINTS) * TWO_PI / K_POINTS
    angle = k[:, None] - TWO_PI * phi * row_y[None, :]
    ham = np.zeros((K_POINTS, ROWS, ROWS))
    index = np.arange(ROWS)
    ham[:, index, index] = -2 * np.cos(angle) + tilt * row_y
    ham[:, index[:-1], index[1:]] = -1.0
    ham[:, index[1:], index[:-1]] = -1.0
    levels, states = np.linalg.eigh(ham)
    return levels, states**2, 2 * np.sin(angle)


def row_profiles(strip, mu, temperature):
    """Equilibrium density and particle current along x, for every row."""
    levels, weights, speed = strip
    fermi = expit((mu - levels) / temperature)
    density = np.matmul(weights, fermi[:, :, None])[:, :, 0]
    return density.mean(axis=0), (density * speed).mean(axis=0)


# ---------------- Lattice tests near one fifth of a flux quantum ------------
P0, Q0 = 1, 5
P1, Q1 = 5, 24                        # neighbouring fraction
phi_low, phi_mid, phi_high = 0.196, P0 / Q0, 0.204
phi_irrational = np.sqrt(2) / 7
band_energy, kubo = bulk_bands_and_kubo(P0, Q0, 20)
strips = {phi: solve_strip(phi)
          for phi in (phi_low, phi_mid, phi_irrational, phi_high)}
tilt = 0.001
strip_plus, strip_minus = solve_strip(phi_mid, tilt), solve_strip(phi_mid, -tilt)
cold = 0.012                          # temperature in hopping units
print(f"Lattice: flux {P0}/{Q0}, strip {ROWS} rows, kT = {cold} hopping")
print("Hall integer C by five roads (energies in hopping units)")
print("r  gap_from  gap_to   Kubo    bulkI   edgeI   dn/dphi Farey s")
for filled in range(1, Q0):
    bottom = band_energy[:, filled - 1].max()
    top = band_energy[:, filled].min()
    assert top - bottom > 0.4
    mu = (bottom + top) / 2
    current_plus = row_profiles(strip_plus, mu, cold)[1][middle].mean()
    current_minus = row_profiles(strip_minus, mu, cold)[1][middle].mean()
    from_bulk = TWO_PI * (current_plus - current_minus) / (2 * tilt)
    step = 0.05
    edge = [row_profiles(strips[phi_mid], mu + sign * step, cold)[1]
            [ROWS // 2:].sum() for sign in (-1, 1)]
    from_edge = TWO_PI * (edge[1] - edge[0]) / (2 * step)
    density = {phi: row_profiles(strip, mu, cold)[0][middle].mean()
               for phi, strip in strips.items()}
    slope = (density[phi_high] - density[phi_low]) / (phi_high - phi_low)
    r0, r1 = count_filled(P0, Q0, mu), count_filled(P1, Q1, mu)
    assert r0 == filled and abs(P1 * Q0 - P0 * Q1) == 1
    farey = (r1 * Q0 - r0 * Q1) // (P1 * Q0 - P0 * Q1)
    chern = round(kubo[filled - 1])
    assert abs(kubo[filled - 1] - chern) < 1e-3
    # Strip results carry small errors from width, k grid and finite tilt.
    for value in (from_bulk, from_edge, slope):
        assert abs(value - chern) < 5e-3
    assert farey == chern
    offset = density[phi_mid] - chern * phi_mid
    assert abs(offset - round(offset)) < 1e-4
    for phi in strips:
        assert abs(density[phi] - round(offset) - chern * phi) < 1e-4
    print(f"{filled} {bottom:8.4f} {top:8.4f} {kubo[filled-1]:8.4f}"
          f"{from_bulk:8.4f}{from_edge:8.4f}{slope:8.4f} {farey:3d}"
          f" {offset:7.4f}")
    if filled == 3:
        r3_density, r3_mu, r3_counts = density, mu, (r0, r1)

print(f"Gap r=3 at fixed mu = {r3_mu:.4f} hopping: electrons per cell")
for phi, value in sorted(r3_density.items()):
    print(f"  flux per cell {phi:.6f} h/e: density {value:.6f}")
print(f"  filled bands: {r3_counts[0]} of {Q0} at {P0}/{Q0},"
      f" {r3_counts[1]} of {Q1} at {P1}/{Q1}")

# Failing case: mu inside the second band; extra warmth smooths minibands.
warm = 0.05
mu_band = (band_energy[:, 1].min() + band_energy[:, 1].max()) / 2
metal = [row_profiles(strips[phi], mu_band, warm)[0][middle].mean()
         for phi in (phi_low, phi_high)]
metal_slope = (metal[1] - metal[0]) / (phi_high - phi_low)
assert min(abs(metal_slope - 1), abs(metal_slope - 2)) > 0.5
print(f"mu in band 2 ({mu_band:.4f} hopping, kT {warm}):"
      f" dn/dphi = {metal_slope:.2f}")

# ---------------- InSb quantum well, rough typical parameters ---------------
e, h, hbar, kB = const.e, const.h, const.hbar, const.k
bohr_magneton = const.physical_constants["Bohr magneton"][0]
meV = 1e-3 * e
mass_ratio, g_size, width, field = 0.020, 40.0, 20e-9, 5.0
edge_mass_ratio, band_gap, permittivity = 0.014, 235 * meV, 17.0
gate_distance, broadening = 100e-9, 2 * meV
landau_index = np.arange(60)


def well_levels(B):
    """Parabolic Landau levels with Zeeman splitting, from subband bottom."""
    orbital = hbar * e * B / (mass_ratio * const.m_e) * (landau_index + 0.5)
    zeeman = 0.5 * g_size * bohr_magneton * B
    return np.sort(np.concatenate((orbital - zeeman, orbital + zeeman)))


def grand_potential(mu, B, T):
    terms = np.logaddexp(0, (mu - well_levels(B)) / (kB * T))
    return -e * B / h * kB * T * terms.sum()


def thermal_density(mu, B, T):
    return e * B / h * expit((mu - well_levels(B)) / (kB * T)).sum()


def broadened_density(mu, B):
    return e * B / h * ndtr((mu - well_levels(B)) / broadening).sum()


def field_slope(function, B, dB=1e-3):
    return (function(B + dB) - function(B - dB)) / (2 * dB)


levels = well_levels(field)
filled_levels = 2
gap = levels[filled_levels] - levels[filled_levels - 1]
mu_well = (levels[filled_levels] + levels[filled_levels - 1]) / 2
field_min = field * mu_well / levels[filled_levels]
field_max = field * mu_well / levels[filled_levels - 1]
low_T, high_T = 4.2, 77.0
slope_cold = field_slope(lambda B: thermal_density(mu_well, B, low_T), field)
slope_hot = field_slope(lambda B: thermal_density(mu_well, B, high_T), field)
slope_broad = field_slope(lambda B: broadened_density(mu_well, B), field)
mu_step = 2 * meV
magnetization = [-field_slope(
    lambda B, mu=mu_well + sign * mu_step: grand_potential(mu, B, low_T), field)
    for sign in (-1, 1)]
dm_dmu = (magnetization[1] - magnetization[0]) / (2 * mu_step)
assert abs(dm_dmu / (filled_levels * e / h) - 1) < 1e-4
assert abs(slope_cold * h / e - filled_levels) < 1e-4
assert abs(slope_broad * h / e - filled_levels) < 0.02
assert abs(slope_hot * h / e - filled_levels) > 0.5

# Two-band non-parabolic levels: E (1 + E/Eg) = parabolic energy.
# Infinitely high walls are assumed; finite barriers lower the subband spacing
# and change the cyclotron gap. |g| is held fixed, though the same band coupling
# lowers it, so the gap less Zeeman does not settle how the true gap shifts.
def nonparabolic(energy):
    return band_gap / 2 * (np.sqrt(1 + 4 * energy / band_gap) - 1)


edge_mass = edge_mass_ratio * const.m_e
confinement = (hbar * np.pi / width)**2 / (2 * edge_mass)
edge_cyclotron = hbar * e * field / edge_mass
cyclotron = hbar * e * field / (mass_ratio * const.m_e)
np_cyclotron = (nonparabolic(confinement + 1.5 * edge_cyclotron)
                - nonparabolic(confinement + 0.5 * edge_cyclotron))
zeeman_gap = g_size * bohr_magneton * field
assert np_cyclotron > zeeman_gap       # gap stays open with hard walls, fixed g
subband_gap = nonparabolic(4 * confinement) - nonparabolic(confinement)
magnetic_length = np.sqrt(hbar / (e * field))
coulomb = e**2 / (4 * np.pi * const.epsilon_0 * permittivity * magnetic_length)
mixing_field = gap / (e * magnetic_length)
charging = e**2 * slope_cold * gate_distance / (permittivity * const.epsilon_0)

print("InSb well (rough typical inputs)")
print(f"mass {mass_ratio:.3f} m_e, |g| {g_size:.0f}, width {width*1e9:.0f} nm,"
      f" B {field:.1f} T, filled levels {filled_levels}")
print(f"band-edge mass {edge_mass_ratio:.3f} m_e, band gap"
      f" {band_gap/meV:.0f} meV, relative permittivity {permittivity:.0f}")
print(f"e/h = {e/h*1e-4:.5e} cm^-2 per T")
print(f"density at {field:.1f} T = "
      f"{thermal_density(mu_well, field, low_T)*1e-4:.4e} cm^-2")
print(f"dn/dB at {low_T} K = {slope_cold*1e-4:.4e} cm^-2 per T")
print(f"(dm/dmu)/(e/h) at {low_T} K = {dm_dmu*h/e:.5f}")
print(f"sigma_xy = {-e*slope_cold*1e6:.3f} microsiemens")
print(f"Hall resistance size = {1/(e*slope_cold)/1e3:.4f} kilo-ohm")
print(f"cyclotron energy = {cyclotron/meV:.2f} meV")
print(f"Zeeman splitting = {zeeman_gap/meV:.2f} meV")
print(f"gap = {gap/meV:.2f} meV, mu = {mu_well/meV:.2f} meV")
print(f"mu stays in gap from {field_min:.2f} T to {field_max:.2f} T")
print(f"edge-current change across gap = {dm_dmu*gap*1e6:.3f} microampere")
print("Neglected effects")
print(f"kT = {kB*low_T/meV:.3f} meV at {low_T} K,"
      f" {kB*high_T/meV:.3f} meV at {high_T:.0f} K")
print(f"slope/(e/h) at {high_T:.0f} K = {slope_hot*h/e:.3f}")
print(f"slope/(e/h), Gaussian rms {broadening/meV:.1f} meV, 0 K ="
      f" {slope_broad*h/e:.5f}")
print(f"non-parabolic cyclotron gap, hard walls = {np_cyclotron/meV:.2f} meV")
print(f"non-parabolic gap less Zeeman, hard walls, fixed g = {(np_cyclotron-zeeman_gap)/meV:.2f} meV")
print(f"second subband above first, hard walls = {subband_gap/meV:.1f} meV")
print(f"magnetic length = {magnetic_length*1e9:.2f} nm")
print(f"Coulomb energy at that length = {coulomb/meV:.2f} meV")
print(f"level-mixing electric field = {mixing_field*1e-8:.4f} MV/cm")
print(f"gate charging, gate at {gate_distance*1e9:.0f} nm ="
      f" {charging/meV:.1f} meV per T")
print("all good")
```

Printed output:

```
Lattice: flux 1/5, strip 70 rows, kT = 0.012 hopping
Hall integer C by five roads (energies in hopping units)
r  gap_from  gap_to   Kubo    bulkI   edgeI   dn/dphi Farey s
1  -2.9021  -1.3484   1.0000  1.0000  1.0000  1.0000   1  0.0000
2  -0.9021  -0.3820   2.0000  2.0000  2.0000  2.0000   2  0.0000
3   0.3820   0.9021  -2.0000 -2.0000 -2.0000 -2.0000  -2  1.0000
4   1.3484   2.9021  -1.0000 -1.0000 -1.0000 -1.0000  -1  1.0000
Gap r=3 at fixed mu = 0.6420 hopping: electrons per cell
  flux per cell 0.196000 h/e: density 0.608000
  flux per cell 0.200000 h/e: density 0.600000
  flux per cell 0.202031 h/e: density 0.595939
  flux per cell 0.204000 h/e: density 0.592000
  filled bands: 3 of 5 at 1/5, 14 of 24 at 5/24
mu in band 2 (-1.1253 hopping, kT 0.05): dn/dphi = -3.34
InSb well (rough typical inputs)
mass 0.020 m_e, |g| 40, width 20 nm, B 5.0 T, filled levels 2
band-edge mass 0.014 m_e, band gap 235 meV, relative permittivity 17
e/h = 2.41799e+10 cm^-2 per T
density at 5.0 T = 2.4180e+11 cm^-2
dn/dB at 4.2 K = 4.8360e+10 cm^-2 per T
(dm/dmu)/(e/h) at 4.2 K = 2.00000
sigma_xy = -77.481 microsiemens
Hall resistance size = 12.9064 kilo-ohm
cyclotron energy = 28.94 meV
Zeeman splitting = 11.58 meV
gap = 17.37 meV, mu = 28.94 meV
mu stays in gap from 3.85 T to 7.14 T
edge-current change across gap = 1.345 microampere
Neglected effects
kT = 0.362 meV at 4.2 K, 6.635 meV at 77 K
slope/(e/h) at 77 K = 0.125
slope/(e/h), Gaussian rms 2.0 meV, 0 K = 1.99907
non-parabolic cyclotron gap, hard walls = 24.55 meV
non-parabolic gap less Zeeman, hard walls, fixed g = 12.98 meV
second subband above first, hard walls = 105.3 meV
magnetic length = 11.47 nm
Coulomb energy at that length = 7.38 meV
level-mixing electric field = 0.0151 MV/cm
gate charging, gate at 100 nm = 51.5 meV per T
all good
```
